# Projecting the Anisotropy of Two Spin-1 Ions onto Total Spin Two: a program that tests the result

```python
# Result under test: for two identical spin-1 ions with a common axis z,
#   H = -J S1.S2 + D (S1z^2 + S2z^2),  J > 0 (ferromagnetic),
# the projection of the anisotropy onto total spin 2 is (D/3) Sz^2 + 2D/3.
# D: single-ion anisotropy, J: exchange, E: rhombic term, all as energy/k_B in K.
# Spin operators are dimensionless; Sx, Sy, Sz without ion label are totals.
import numpy as np
from scipy import constants as const

# single-ion spin-1 matrices in the order m = 1, 0, -1
raise_one = np.sqrt(2.0) * np.diag([1.0, 1.0], 1).astype(complex)
sx = (raise_one + raise_one.conj().T) / 2
sy = (raise_one - raise_one.conj().T) / 2j
sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
one = np.eye(3)
ion1 = [np.kron(s, one) for s in (sx, sy, sz)]
ion2 = [np.kron(one, s) for s in (sx, sy, sz)]
total = [a + b for a, b in zip(ion1, ion2)]
Sx, Sy, Sz = total
dot12 = sum(a @ b for a, b in zip(ion1, ion2))
unit9 = np.eye(9)

# multiplets from diagonalizing the total spin squared
s2_values, s2_vectors = np.linalg.eigh(sum(s @ s for s in total))
multiplet = {S: s2_vectors[:, np.abs(s2_values - S * (S + 1)) < 1e-8]
             for S in (0, 1, 2)}
assert [multiplet[S].shape[1] for S in (0, 1, 2)] == [1, 3, 5]
quintet = multiplet[2]


def project(operator):
    return quintet.conj().T @ operator @ quintet


def same(a, b):
    return np.allclose(a, b, atol=1e-10)


def along(ion, n):
    return sum(c * s for c, s in zip(n, ion))


def axial_part(operator):
    """Coefficient of Sz^2 - 2 in the projected operator."""
    q = project(Sz @ Sz - 2 * unit9)
    return (np.trace(project(operator) @ q) / np.trace(q @ q)).real


def rhombic_part(operator):
    """Coefficient of Sx^2 - Sy^2 in the projected operator."""
    q = project(Sx @ Sx - Sy @ Sy)
    return (np.trace(project(operator) @ q) / np.trace(q @ q)).real


# model parameters
D, J, E = -4.0, 20.0, 0.4
g_factor, distance_nm, neighbour_nm, tilt_deg = 2.2, 0.34, 0.8, 10.0
kelvin_to_meV = const.k / const.e * 1e3

axial = ion1[2] @ ion1[2] + ion2[2] @ ion2[2]
V = D * axial

# exchange energies of the three multiplets
exchange = {}
for S, basis in multiplet.items():
    block = basis.conj().T @ (-J * dot12) @ basis
    exchange[S] = block[0, 0].real
    assert same(block, exchange[S] * np.eye(len(block)))
assert same([exchange[2], exchange[1], exchange[0]], [-J, J, 2 * J])

# main operator identity, on the whole five-dimensional space
D_eff = axial_part(V)
assert abs(D_eff - D / 3) < 1e-10
assert same(project(V), project(D / 3 * Sz @ Sz + 2 * D / 3 * unit9))

# explicit states from the lowering operator
lower = Sx - 1j * Sy
state = np.zeros(9, complex)
state[0] = 1.0
ladder = {}
for M in (2, 1, 0, -1, -2):
    ladder[M] = state / np.linalg.norm(state)
    state = lower @ ladder[M]
hand_zero = np.zeros(9)
hand_zero[[2, 4, 6]] = np.array([1, 2, 1]) / np.sqrt(6)
hand_one = np.zeros(9)
hand_one[[1, 3]] = 1 / np.sqrt(2)
assert same(ladder[0], hand_zero) and same(ladder[1], hand_one)
elements = {M: np.vdot(v, V @ v).real for M, v in ladder.items()}
assert same([elements[M] for M in (2, 1, 0, -1, -2)],
            [2 * D, D, 2 * D / 3, D, 2 * D])

# mixing with the other multiplets
assert same(quintet.conj().T @ V @ multiplet[1], 0)
mixing = np.linalg.norm(quintet.conj().T @ V @ multiplet[0])
assert abs(mixing - 2 * np.sqrt(2) * abs(D) / 3) < 1e-10


def lowest_in_sector(M, exchange_J):
    """Lowest exact level with total Sz = M."""
    index = np.where(np.abs(np.diag(Sz).real - M) < 1e-9)[0]
    H = -exchange_J * dot12 + V
    return np.linalg.eigvalsh(H[np.ix_(index, index)])[0]


def exact_barrier(exchange_J):
    return lowest_in_sector(0, exchange_J) - lowest_in_sector(2, exchange_J)


def barrier_formula(j):
    return 1.5 * j - D - 0.5 * np.sqrt(9 * j**2 + 4 * j * D + 4 * D**2)


projected_barrier = elements[0] - elements[2]
assert abs(projected_barrier - 4 * abs(D) / 3) < 1e-10
for j in (1.0, 5.0, 20.0, 100.0):
    assert abs(exact_barrier(j) - barrier_formula(j)) < 1e-9
    first_gap = lowest_in_sector(1, j) - lowest_in_sector(2, j)
    assert abs(first_gap + D) < 1e-9
# the remainder after the 1/J term must fall as 1/J^2
remainder = [exact_barrier(j) - (4 * abs(D) / 3 - 8 * D**2 / (27 * j))
             for j in (200.0, 2000.0)]
assert 90 < remainder[0] / remainder[1] < 110
# M = 0 is above M = 1 only for J > |D|
order = [lowest_in_sector(0, f * abs(D)) - lowest_in_sector(1, f * abs(D))
         for f in (0.9, 1.0, 1.1)]
assert order[0] < 0 and abs(order[1]) < 1e-9 and order[2] > 0

# identity for an arbitrary axis, and the two-ion product
axis = np.array([0.36, 0.48, 0.80])
n1, n2, nt = (along(group, axis) for group in (ion1, ion2, total))
assert same(project(n1 @ n1 + n2 @ n2), project(nt @ nt / 3 + 2 / 3 * unit9))
assert same(project(n1 @ n2), project(nt @ nt / 3 - unit9 / 3))
assert same(project(ion1[0] @ ion2[1] - ion1[1] @ ion2[0]), 0)

# rhombic term and tunnel splitting of the M = +2, -2 pair
rhombic = E * sum(ion[0] @ ion[0] - ion[1] @ ion[1] for ion in (ion1, ion2))
E_eff = rhombic_part(rhombic)
assert same(project(rhombic), project(E / 3 * (Sx @ Sx - Sy @ Sy)))
levels5 = np.linalg.eigvalsh(project(V + rhombic))
split_projected = levels5[1] - levels5[0]
split_formula = np.sqrt(4 * D_eff**2 + 12 * E_eff**2) - 2 * abs(D_eff)
assert abs(split_projected - split_formula) < 1e-10


def full_splitting(exchange_J):
    e = np.linalg.eigvalsh(-exchange_J * dot12 + V + rhombic)
    return e[1] - e[0]


split_full = full_splitting(J)
assert abs(full_splitting(1e5) / split_projected - 1) < 1e-3

# axes tilted by + and - theta in the xz plane
theta = np.radians(tilt_deg)
t1 = along(ion1, [np.sin(theta), 0, np.cos(theta)])
t2 = along(ion2, [-np.sin(theta), 0, np.cos(theta)])
V_tilt = D * (t1 @ t1 + t2 @ t2)
D_tilt, E_tilt = axial_part(V_tilt), rhombic_part(V_tilt)
assert abs(D_tilt - D / 3 * (1 - 1.5 * np.sin(theta)**2)) < 1e-10
assert abs(E_tilt - D / 6 * np.sin(theta)**2) < 1e-10
assert same(project(V_tilt), project(D_tilt * (Sz @ Sz - 2 * unit9)
            + E_tilt * (Sx @ Sx - Sy @ Sy) + 4 * D / 3 * unit9))
tilt_mix = np.linalg.norm(quintet.conj().T @ V_tilt @ multiplet[1], 2)
tilt_shift = tilt_mix**2 / (exchange[1] - exchange[2])

# magnetic dipole coupling inside the molecule and to a neighbour
mu_B = const.physical_constants["Bohr magneton"][0]
dipole_unit = const.mu_0 / (4 * np.pi) * mu_B**2 / const.k
C = dipole_unit * g_factor**2 / (distance_nm * 1e-9)**3
dipole_D = []
for k in (2, 0):
    dipole = C * (dot12 - 3 * ion1[k] @ ion2[k])
    assert same(project(dipole), project(C * (2 * unit9 - total[k] @ total[k])))
    dipole_D.append(axial_part(dipole))
moment = 2 * g_factor
neighbour = 2 * dipole_unit * moment**2 / (neighbour_nm * 1e-9)**3

# thermal population of the four levels above the five mainly S = 2 levels
levels9 = np.linalg.eigvalsh(-J * dot12 + V)


def outside(T):
    weight = np.exp(-(levels9 - levels9[0]) / T)
    return weight[5:].sum() / weight.sum()


print(f"Single-ion D = {D:.1f} K, exchange J = {J:.1f} K")
print(f"Ratio |D|/J = {abs(D) / J:.2f}")
for S in (2, 1, 0):
    print(f"Exchange energy of S = {S}: {exchange[S]:.1f} K")
for M in (2, 1, 0):
    print(f"Projected anisotropy energy, |M| = {M}: {elements[M]:.4f} K")
print(f"D_eff = {D_eff:.4f} K = {D_eff * kelvin_to_meV:.4f} meV")
print(f"D_eff / D = {D_eff / D:.6f}")
print(f"Projected constant term 2D/3 = {elements[0]:.4f} K")
print(f"Single-ion barrier |D| = {abs(D):.4f} K")
print(f"Projected barrier = {projected_barrier:.4f} K"
      f" = {projected_barrier * kelvin_to_meV:.4f} meV")
print(f"Exact gap M=2 to M=1 at J = {J:.0f} K:"
      f" {lowest_in_sector(1, J) - lowest_in_sector(2, J):.4f} K")
print(f"Mixing element of S=2 and S=0, M=0: {mixing:.4f} K")
print(f"Second-order shift of M=0: {-8 * D**2 / (27 * J):.4f} K")
for j in (5.0, 20.0, 100.0):
    b = exact_barrier(j)
    print(f"Exact M=0 height above M=2, J = {j:.0f} K: {b:.4f} K"
          f" ({100 * (b / projected_barrier - 1):.2f} % from projected)")
print(f"Rhombic single-ion E = {E:.2f} K, E_eff = {E_eff:.4f} K")
print(f"Tunnel splitting, projected: {split_projected:.4f} K")
print(f"Tunnel splitting, all nine states: {split_full:.4f} K")
print(f"Same splitting as frequency: {split_full * const.k / const.h / 1e9:.3f} GHz")
print(f"Axis tilt = {tilt_deg:.0f} degrees each way")
print(f"D_eff with tilt = {D_tilt:.4f} K ({100 * (D_tilt / D_eff - 1):.2f} %)")
print(f"E_eff from tilt = {E_tilt:.4f} K")
print(f"Tilt: largest S=2 to S=1 mixing = {tilt_mix:.4f} K")
print(f"Tilt: upper bound on triplet part of level shift = {tilt_shift:.4f} K")
print(f"g = {g_factor:.1f}, Ni-Ni distance = {distance_nm:.2f} nm")
print(f"Dipole constant C = {C:.4f} K")
print(f"Dipole shift of D_eff, ion-ion line along z: {dipole_D[0]:.4f} K")
print(f"Dipole shift of D_eff, ion-ion line along x: {dipole_D[1]:.4f} K")
print(f"Moment in M=2 state = {moment:.1f} Bohr magnetons")
print(f"Size of point dipole energy with neighbour along z at {neighbour_nm:.1f} nm: {neighbour:.4f} K")
for T in (2.0, 20.0):
    print(f"Population above the five mainly S=2 levels at {T:.0f} K: {outside(T):.3e}")
print("PASS")
```

Running it gives:

```
Single-ion D = -4.0 K, exchange J = 20.0 K
Ratio |D|/J = 0.20
Exchange energy of S = 2: -20.0 K
Exchange energy of S = 1: 20.0 K
Exchange energy of S = 0: 40.0 K
Projected anisotropy energy, |M| = 2: -8.0000 K
Projected anisotropy energy, |M| = 1: -4.0000 K
Projected anisotropy energy, |M| = 0: -2.6667 K
D_eff = -1.3333 K = -0.1149 meV
D_eff / D = 0.333333
Projected constant term 2D/3 = -2.6667 K
Single-ion barrier |D| = 4.0000 K
Projected barrier = 5.3333 K = 0.4596 meV
Exact gap M=2 to M=1 at J = 20 K: 4.0000 K
Mixing element of S=2 and S=0, M=0: 3.7712 K
Second-order shift of M=0: -0.2370 K
Exact M=0 height above M=2, J = 5 K: 4.2716 K (-19.91 % from projected)
Exact M=0 height above M=2, J = 20 K: 5.0863 K (-4.63 % from projected)
Exact M=0 height above M=2, J = 100 K: 5.2855 K (-0.90 % from projected)
Rhombic single-ion E = 0.40 K, E_eff = 0.1333 K
Tunnel splitting, projected: 0.0397 K
Tunnel splitting, all nine states: 0.0555 K
Same splitting as frequency: 1.156 GHz
Axis tilt = 10 degrees each way
D_eff with tilt = -1.2730 K (-4.52 %)
E_eff from tilt = -0.0201 K
Tilt: largest S=2 to S=1 mixing = 1.3681 K
Tilt: upper bound on triplet part of level shift = 0.0468 K
g = 2.2, Ni-Ni distance = 0.34 nm
Dipole constant C = 0.0767 K
Dipole shift of D_eff, ion-ion line along z: -0.0767 K
Dipole shift of D_eff, ion-ion line along x: 0.0384 K
Moment in M=2 state = 4.4 Bohr magnetons
Size of point dipole energy with neighbour along z at 0.8 nm: 0.0471 K
Population above the five mainly S=2 levels at 2 K: 1.115e-09
Population above the five mainly S=2 levels at 20 K: 8.311e-02
PASS
```
